**Strong-confinement exciton in a hard-walled sphere**

The program examines E = E_g + π²/(2μR²) − A/(ε_r R) − C Ry* in atomic units, where R is the dot radius, μ the reduced mass, ε_r the relative permittivity and Ry* = μ/(2ε_r²). It asserts that the closed forms for A = R⟨1/r⟩ and B = ⟨r⟩/R, with r the electron-hole distance, agree with direct quadrature; the output gives A = 1.786073 and B = 0.699322. Direct energy minimization with the factor exp(−ar), for two mass ratios, is asserted to reproduce C = 4(AB − 1)² = 0.248083. The exact second-order term −K Ry* has a larger coefficient, which depends on the masses: the correlated basis, which approaches K from below, gives K = 0.2785 for equal masses and K = 0.2998 for a hole three times as heavy as the electron (the output prints −K). The program asserts that an explicit sum over states agrees with these two values within 0.002. It also asserts the growth of the coefficient for a heavy hole and the third-order scaling of the remainder at equal masses. For the 20 Å example the formula gives 2.62231 eV and the variational solution of the same model 2.62165 eV, and their difference is asserted to be below 0.001 eV.

## Numerical verification

```python
"""
Exciton in a sphere of radius R with hard walls, strong confinement:
  E = Eg + pi^2/(2 mu R^2) - A/(eps R) - C Ry*      (atomic units)
  A = R <1/r>, B = <r>/R in the uncorrelated ground state,
  C = 4 (A B - 1)^2 from the correlation factor exp(-a r).
r: electron-hole distance; mu: reduced mass; eps: relative permittivity;
Ry* = mu/(2 eps^2); aB = eps/mu; coupling = R/aB.
Scaled units below: length R, energy 1/(mu R^2), so Ry* = coupling^2/2.
Mass shares: we = mu/me, wh = mu/mh, we + wh = 1.
The exact second-order coefficient depends on wh and is computed twice:
with a correlated polynomial basis and with a sum over states.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.special import sici, spherical_jn

pi = np.pi


def gauss(n):
    x, w = np.polynomial.legendre.leggauss(n)
    return (x + 1) / 2, w / 2


# ---- closed forms under test
S = sici(2 * pi)[0] - sici(4 * pi)[0] / 2
A = 2 - S / pi
B = 20 / 27 - 4 / (9 * pi**2) + S / (6 * pi**3)
C = 4 * (A * B - 1)**2
slope = 2 * (A * B - 1)          # optimum a times aB

# ---- one-particle ground level by finite differences
n_grid = 2000
h = 1 / n_grid
level = eigh_tridiagonal(np.full(n_grid - 1, 1 / h**2),
                         np.full(n_grid - 2, -0.5 / h**2),
                         eigvals_only=True, select='i',
                         select_range=(0, 0))[0]
assert abs(level - pi**2 / 2) < 1e-4

# ---- quadrature over both radii and the distance, ground density included
x, wx = gauss(24)
outer, t, s = np.meshgrid(x, x, x, indexing='ij')
inner = outer * t
dist = outer * (1 - t + 2 * t * s)
weight = (4 * dist * np.sin(pi * outer)**2 * np.sin(pi * inner)**2
          * wx[:, None, None] * wx[None, :, None] * wx[None, None, :])
re = np.concatenate([outer.ravel(), inner.ravel()])
rh = np.concatenate([inner.ravel(), outer.ravel()])
r = np.concatenate([dist.ravel(), dist.ravel()])
w = np.concatenate([weight.ravel(), weight.ravel()])
cos_e = (re**2 + r**2 - rh**2) / (2 * re * r)
cos_h = (rh**2 + r**2 - re**2) / (2 * rh * r)
A_quad, B_quad = np.sum(w / r), np.sum(w * r)
assert abs(np.sum(w) - 1) < 1e-10
assert abs(A_quad - A) < 1e-9
assert abs(B_quad - B) < 1e-9

# ---- direct energy of the trial function, from its full gradients
log_e = pi / np.tan(pi * re) - 1 / re
log_h = pi / np.tan(pi * rh) - 1 / rh


def trial_energy(a, coupling, wh):
    F2 = np.exp(-2 * a * r)
    grad_e = log_e**2 + a**2 - 2 * a * log_e * cos_e
    grad_h = log_h**2 + a**2 - 2 * a * log_h * cos_h
    kinetic = 0.5 * ((1 - wh) * grad_e + wh * grad_h)
    return np.sum(w * F2 * (kinetic - coupling / r)) / np.sum(w * F2)


def trial_minimum(coupling, wh):
    best = minimize_scalar(trial_energy, bounds=(0, 2 * coupling),
                           args=(coupling, wh), method='bounded',
                           options={'xatol': 1e-8})
    second = (best.fun - pi**2 / 2 + A_quad * coupling) / (coupling**2 / 2)
    return np.array([second, best.x / coupling])


direct = {}
for wh in (0.5, 0.1):
    # linear extrapolation to zero coupling
    direct[wh] = 2 * trial_minimum(0.01, wh) - trial_minimum(0.02, wh)
    assert abs(direct[wh][0] + C) < 1e-4
    assert abs(direct[wh][1] - slope) < 2e-3


# ---- correlated basis re^(2i) rh^(2j) r^k times the ground state
def correlated_matrices(degree):
    powers = [(2 * i, 2 * j, k) for i in range(degree // 2 + 1)
              for j in range(degree // 2 + 1) for k in range(degree + 1)
              if 2 * i + 2 * j + k <= degree]
    powers.sort(key=sum)          # the constant function comes first
    G = np.array([re**i * rh**j * r**k for i, j, k in powers]).T
    De = np.array([i * re**(i - 1.0) * rh**j * r**k for i, j, k in powers]).T
    Dh = np.array([j * re**i * rh**(j - 1.0) * r**k for i, j, k in powers]).T
    Dr = np.array([k * re**i * rh**j * r**(k - 1.0) for i, j, k in powers]).T
    root = np.sqrt(w)[:, None]
    tri = np.linalg.qr(root * G, mode='r')
    to_orthonormal = np.linalg.inv(tri)
    G, De, Dh, Dr = [(root * m) @ to_orthonormal for m in (G, De, Dh, Dr)]

    def kinetic(D, cosine):
        cross = D.T @ (cosine[:, None] * Dr)
        return 0.5 * (D.T @ D + Dr.T @ Dr + cross + cross.T)

    return kinetic(De, cos_e), kinetic(Dh, cos_h), G.T @ (G / r[:, None])


def second_order(matrices, wh):
    Te, Th, V = matrices
    T = (1 - wh) * Te + wh * Th
    b = V[1:, 0]
    return -2 * b @ np.linalg.solve(T[1:, 1:], b)


def model_shift(matrices, coupling, wh):
    Te, Th, V = matrices
    H = (1 - wh) * Te + wh * Th - coupling * V
    return np.linalg.eigvalsh((H + H.T) / 2)[0]


small_basis = correlated_matrices(6)
basis = correlated_matrices(8)
shares = [0.5, 0.25, 0.1, 0.02]
exact2 = {wh: second_order(basis, wh) for wh in shares}
for wh in (0.5, 0.25):
    assert abs(second_order(small_basis, wh) - exact2[wh]) < 5e-4
assert all(exact2[p] > exact2[q] for p, q in zip(shares, shares[1:]))

# ---- explicit sum over pair states with zero total angular momentum
l_max, n_rad = 8, 14
xs, ws = gauss(60)
xt = xs[:, None] * xs[None, :]
zeros = pi * np.arange(1, n_rad + l_max + 1)
state_sum = {0.5: 0.0, 0.25: 0.0}
for l in range(l_max + 1):
    if l > 0:
        zeros = np.array([brentq(lambda z: spherical_jn(l, z), p, q)
                          for p, q in zip(zeros, zeros[1:])])
    z = zeros[:n_rad]

    def transition(points):
        return np.array([2 * points * spherical_jn(l, q * points)
                         / abs(spherical_jn(l + 1, q)) * np.sin(pi * points)
                         for q in z])

    inner_part = transition(xt) @ (ws * xs**l)
    half = (transition(xs) * ws) @ inner_part.T
    M = half + half.T
    excess = z**2 - pi**2
    if l == 0:
        assert abs(M[0, 0] - A) < 1e-8
        heavy_limit = -4 * np.sum(M[0, 1:]**2 / excess[1:])
        M[0, 0] = 0.0
    for wh in state_sum:
        gap = (1 - wh) * excess[:, None] + wh * excess[None, :]
        if l == 0:
            gap[0, 0] = 1.0       # ground state itself, element set to zero
        state_sum[wh] -= 4 * np.sum(M**2 / gap) / (2 * l + 1)
for wh in state_sum:
    # the multipole series cut at l_max leaves a tail of order l_max^-3
    assert abs(state_sum[wh] - exact2[wh]) < 2e-3

# ---- heavy hole: the coefficient grows as heavy_limit / wh
growth = (second_order(basis, 0.01) - second_order(basis, 0.02)) / 50
assert abs(growth / heavy_limit - 1) < 0.03


# ---- what is left after second order is of third order in the coupling
def remainder(coupling):
    series = -A_quad * coupling + exact2[0.5] * coupling**2 / 2
    return model_shift(basis, coupling, 0.5) - series


ratio = remainder(0.1) / remainder(0.05)
assert 7 < ratio < 9

# ---- worked example with round model parameters
hartree = physical_constants['Hartree energy in eV'][0]
bohr = physical_constants['Bohr radius'][0] * 1e10
Eg, me, mh, eps = 1.5, 0.1, 0.3, 10.0
mu = me * mh / (me + mh)
aB = eps / mu * bohr
Ry = hartree * mu / (2 * eps**2)
wh_dot = mu / mh


def dot_energies(R):
    R_au = R / bohr
    conf_e = hartree * pi**2 / (2 * me * R_au**2)
    conf_h = hartree * pi**2 / (2 * mh * R_au**2)
    coulomb = -A * hartree / (eps * R_au)
    total = Eg + conf_e + conf_h + coulomb - C * Ry
    shift = model_shift(basis, R / aB, wh_dot) * hartree / (mu * R_au**2)
    return conf_e, conf_h, coulomb, total, Eg + conf_e + conf_h + shift


conf_e, conf_h, coulomb, total, reference = dot_energies(20.0)
assert abs(total - reference) < 1e-3

print("COEFFICIENTS (pure numbers)")
print(f"S = Si(2 pi) - Si(4 pi)/2: {S:.6f}")
print(f"A, closed form: {A:.6f}")
print(f"A, quadrature: {A_quad:.6f}")
print(f"B, closed form: {B:.6f}")
print(f"B, quadrature: {B_quad:.6f}")
print(f"A*B - 1: {A * B - 1:.6f}")
print(f"C = 4(AB-1)^2: {C:.6f}")
print(f"optimum a*aB, formula: {slope:.4f}")
for wh in direct:
    print(f"direct minimum, mu/mh={wh}: coefficient {direct[wh][0]:.5f},"
          f" a*aB {direct[wh][1]:.4f}")
print("EXACT SECOND ORDER (units of Ry*)")
for wh in shares:
    print(f"mh/me={(1 - wh) / wh:.0f}, mu/mh={wh}: {exact2[wh]:.4f}")
for wh in state_sum:
    print(f"sum over states, mu/mh={wh}: {state_sum[wh]:.4f}")
print(f"heavy-hole limit of coefficient*mu/mh: {heavy_limit:.5f}")
print(f"same from correlated basis: {growth:.5f}")
print(f"remainder ratio on halving R/aB: {ratio:.2f}")
print("WORKED EXAMPLE")
print(f"gap: {Eg:.2f} eV; permittivity: {eps:.0f} (relative)")
print(f"masses me, mh, mu: {me:.2f}, {mh:.2f}, {mu:.3f} electron masses")
print(f"aB: {aB:.2f} angstrom")
print(f"Ry*: {Ry:.5f} eV")
print(f"R: 20 angstrom; R/aB: {20 / aB:.4f}")
print(f"electron confinement: {conf_e:.4f} eV")
print(f"hole confinement: {conf_h:.4f} eV")
print(f"pair confinement: {conf_e + conf_h:.4f} eV")
print(f"Coulomb term: {coulomb:.4f} eV")
print(f"correlation term: {-C * Ry:.5f} eV")
print(f"exact second-order term: {exact2[0.25] * Ry:.5f} eV")
print("FORMULA AGAINST VARIATIONAL MODEL SOLUTION")
for R in (20.0, 40.0, 80.0):
    values = dot_energies(R)
    print(f"R={R:.0f} angstrom, R/aB={R / aB:.3f}: formula {values[3]:.5f} eV,"
          f" model {values[4]:.5f} eV")
    print(f"  formula minus model: {values[3] - values[4]:.5f} eV")
print("no test failed")
```

Output:

```
COEFFICIENTS (pure numbers)
S = Si(2 pi) - Si(4 pi)/2: 0.672071
A, closed form: 1.786073
A, quadrature: 1.786073
B, closed form: 0.699322
B, quadrature: 0.699322
A*B - 1: 0.249040
C = 4(AB-1)^2: 0.248083
optimum a*aB, formula: 0.4981
direct minimum, mu/mh=0.5: coefficient -0.24808, a*aB 0.4981
direct minimum, mu/mh=0.1: coefficient -0.24808, a*aB 0.4981
EXACT SECOND ORDER (units of Ry*)
mh/me=1, mu/mh=0.5: -0.2785
mh/me=3, mu/mh=0.25: -0.2998
mh/me=9, mu/mh=0.1: -0.3874
mh/me=49, mu/mh=0.02: -0.9682
sum over states, mu/mh=0.5: -0.2780
sum over states, mu/mh=0.25: -0.2993
heavy-hole limit of coefficient*mu/mh: -0.01444
same from correlated basis: -0.01445
remainder ratio on halving R/aB: 8.04
WORKED EXAMPLE
gap: 1.50 eV; permittivity: 10 (relative)
masses me, mh, mu: 0.10, 0.30, 0.075 electron masses
aB: 70.56 angstrom
Ry*: 0.01020 eV
R: 20 angstrom; R/aB: 0.2835
electron confinement: 0.9401 eV
hole confinement: 0.3134 eV
pair confinement: 1.2534 eV
Coulomb term: -0.1286 eV
correlation term: -0.00253 eV
exact second-order term: -0.00306 eV
FORMULA AGAINST VARIATIONAL MODEL SOLUTION
R=20 angstrom, R/aB=0.283: formula 2.62231 eV, model 2.62165 eV
  formula minus model: 0.00066 eV
R=40 angstrom, R/aB=0.567: formula 1.74653 eV, model 1.74574 eV
  formula minus model: 0.00079 eV
R=80 angstrom, R/aB=1.134: formula 1.54366 eV, model 1.54257 eV
  formula minus model: 0.00109 eV
no test failed
```
